# Core-level $G_0W_0$ self-energies: contour deformation, analytic continuation and multiple roots: a numerical check

```python
# G0W0 correlation self-energy Sigma(E) of the O 1s level of H2O (cc-pVTZ, direct RPA W).
# Under test: (a) contour deformation Sigma = I + R (imaginary-axis integral + residues,
# W from linear solves) equals the sum over RPA poles; (b) Pade continuation from mu+i*nu
# works for the HOMO, fails for 1s, with the bound (4 mu0/r)(h/2r)^(2k) on how little a
# k-pole Gauss surrogate changes the imaginary-axis data; (c) from PBE no root of
# E = E0 + Sigma(E) has weight Z > 1/2; a Hedin shift or 45% exact exchange restores one.
# Symbols: e orbital energies, D = e_a-e_i, K = (ia|jb), V[p,m] = (pm|ia), Om RPA energies,
# d, a pole positions and strengths of Sigma, E0 = e_p + Sigma_x - v_xc, mu mid-gap energy.
# Internal unit hartree; output in eV (main results also in aJ).
import numpy as np, mpmath as mp
from scipy import constants as sc
from scipy.linalg import eigh
from scipy.optimize import brentq
from pyscf import gto, dft, scf, ao2mo
scf.hf.MUTE_CHKFILE = True
mp.mp.dps = 50
EV = sc.physical_constants['Hartree energy in eV'][0]
AJ = sc.physical_constants['Hartree energy'][0]*1e18
a0 = sc.physical_constants['Bohr radius'][0]
rOH, ang = 96e-12, 104.5
y, zz = rOH/a0*np.sin(np.radians(ang/2)), rOH/a0*np.cos(np.radians(ang/2))
mol = gto.M(atom=[('O', (0, 0, 0)), ('H', (0, y, zz)), ('H', (0, -y, zz))],
            unit='Bohr', basis='cc-pvtz', verbose=0)
eri = mol.intor('int2e', aosym='s8')
no, nmo = mol.nelectron//2, mol.nao
S = mol.intor('int1e_ovlp')
getJ = lambda dm: scf.hf.dot_eri_dm(eri, dm, hermi=1, with_j=True, with_k=False)[0]

def grid(n, nu0):
    t, w = np.polynomial.legendre.leggauss(n)
    return nu0*(1+t)/(1-t), w*2*nu0/(1-t)**2
NQ, NU0, B = 64, 1.5, 1.0
nu, wq = grid(NQ, NU0)

def polesum(E, d, a):
    return (a/(np.atleast_1d(E)[:, None]-d)).sum(1)

def roots(d, a, E0, lo, hi):
    k = np.argsort(d); d, a = d[k], a[k]
    i = np.where((d[1:] > lo) & (d[:-1] < hi))[0]
    L, U = d[i].copy(), d[i+1].copy()
    with np.errstate(all='ignore'):
        for _ in range(45):
            m = 0.5*(L+U); neg = m-E0-polesum(m, d, a) < 0
            L, U = np.where(neg, m, L), np.where(neg, U, m)
        E = 0.5*(L+U)
        Z = 1/(1+(a/(E[:, None]-d)**2).sum(1))
    o = np.argsort(-Z)
    return E[o], Z[o], d[i][o], d[i+1][o]

class GW:
    def __init__(s, alpha, dm0=None):
        mf = dft.RKS(mol); mf.chkfile = None; mf._eri = eri
        mf.xc = 'PBE,PBE' if alpha == 0 else f'{alpha:.2f}*HF + {1-alpha:.2f}*PBE, PBE'
        mf.grids.level = 2; mf.conv_tol = 1e-10
        mf.kernel(dm0=dm0); assert mf.converged
        s.e, s.C = np.asarray(mf.mo_energy), np.asarray(mf.mo_coeff)
        s.dm = np.asarray(mf.make_rdm1())
        e, C = s.e, s.C; Co, Cv, Cp = C[:, :no], C[:, no:], C[:, [0, no-1]]
        vj, vk = mf.get_jk(mol, s.dm)
        dg = lambda A: np.einsum('mp,mn,np->p', Cp, A, Cp)
        s.sx = dg(-0.5*vk); s.vxc = dg(np.asarray(mf.get_veff(mol, s.dm))-vj)
        s.E0 = e[[0, no-1]]+s.sx-s.vxc
        assert abs(s.E0-dg(mf.get_hcore()+vj-0.5*vk)).max() < 1e-4
        s.mu = 0.5*(e[no-1]+e[no])
        s.D = (e[None, no:]-e[:no, None]).ravel()
        s.K = ao2mo.incore.general(eri, (Co, Cv, Co, Cv), compact=False)
        s.V = ao2mo.incore.general(eri, (Cp, C, Co, Cv), compact=False).reshape(2, nmo, -1)
        r = np.sqrt(s.D)
        w2, T = np.linalg.eigh(r[:, None]*(np.diag(s.D)+4*s.K)*r[None, :])
        s.Om = np.sqrt(w2)
        str2 = 2*(s.V@(r[:, None]*T/np.sqrt(s.Om)))**2
        pos = e[:, None]+np.where(np.arange(nmo) < no, -1., 1.)[:, None]*s.Om
        mi = np.repeat(np.arange(nmo), len(s.Om))
        s.poles = []
        for p in range(2):
            keep = str2[p].ravel() > 1e-14
            s.poles.append((pos.ravel()[keep], str2[p].ravel()[keep], mi[keep]))
        s.W0 = s.W(0., slice(None))
        s.Wi = np.array([s.W(-n*n, slice(None)) for n in nu])
    def W(s, z2, m):      # core elements of W^c by a linear solve, z2 = squared energy
        v = np.atleast_2d(s.V[0][m])
        A = np.diag((z2-s.D**2)/(4*s.D))-s.K
        return np.einsum('mi,im->m', v, np.linalg.solve(A, v.T))
    def I(s, E):
        x = E-s.e; sg = np.sign(np.real(x))
        rem = s.Wi-s.W0*(B*B/(B*B+nu**2))[:, None]
        q = (wq[:, None]*rem*x/(x*x+nu[:, None]**2)).sum()
        return -q/np.pi-(s.W0*B*sg/(2*(sg*x+B))).sum()
    def R(s, E):
        out = np.zeros(nmo)
        for m in range(nmo):
            x = E-s.e[m]; sg = -1. if m < no else 1.
            if x == 0: out[m] = 0.5*sg*s.W0[m]
            elif sg*x > 0: out[m] = sg*s.W(x*x, m)[0]
        return out
    def cd(s, E):
        return s.I(E)+s.R(E).sum()

print(f'H2O r(OH) = {rOH*1e12:.1f} pm, angle = {ang} deg, cc-pVTZ: {nmo} orbitals, {no*(nmo-no)} transitions')
print(f'quadrature: {NQ} points, nu0 = {NU0*EV:.3f} eV, b = {B*EV:.3f} eV')
gw, rt, dm = {}, {}, None
for al in (0., 0.25, 0.45):
    g = gw[al] = GW(al, dm); dm = g.dm
    d, a, _ = g.poles[0]
    rt[al] = E, Z, _, _ = roots(d, a, g.E0[0], g.e[0]-150/EV, g.e[0]+20/EV)
    print(f'alpha={al}: e1s {g.e[0]*EV:.2f}, Sx {g.sx[0]*EV:.2f}, vxc {g.vxc[0]*EV:.2f}, E0 {g.E0[0]*EV:.2f}, top pole {d[d < g.e[0]].max()*EV:.2f} eV')
    print(f'  E1 {E[0]*EV:.3f} eV = {E[0]*AJ:.3f} aJ, Z1 {Z[0]:.3f}; E2 {E[1]*EV:.3f} eV, Z2 {Z[1]:.3f}; roots Z>0.05: {(Z > 0.05).sum()}')
g = gw[0.]; d, a, mi = g.poles[0]; e1 = g.e[0]; E, Z, L, U = rt[0.]
print(f'PBE: eHOMO {g.e[no-1]*EV:.3f}, eLUMO {g.e[no]*EV:.3f}, mu {g.mu*EV:.3f}, lowest Omega {g.Om[0]*EV:.3f} eV; 1s poles {len(d)}')

# static W^c (W minus the bare interaction) against a finite-field Hartree-only response
F0 = S@g.C@np.diag(g.e)@g.C.T@S
V1 = getJ(np.outer(g.C[:, 0], g.C[:, 0])); dref = 2*g.C[:, :no]@g.C[:, :no].T
def response(lam):
    dmx = dref.copy()
    for _ in range(40):
        c = eigh(F0+lam*V1+getJ(dmx-dref), S)[1][:, :no]
        dmx = 0.65*dmx+0.35*2*c@c.T
    return np.sum(V1*dmx)
Wff = (response(1e-3)-response(-1e-3))/2e-3
print(f'W^c_1s1s(0): linear solve {g.W0[0]*EV:.4f} eV, finite field {Wff*EV:.4f} eV')
assert abs(Wff/g.W0[0]-1) < 1e-4

# contour deformation against the pole sum
worst = 0
for Et in [e1+20/EV, e1, e1-0.3/EV, e1-15.3/EV, e1-27.1/EV, e1-43.7/EV, -15/EV, 10/EV]:
    ex = polesum(Et, d, a)[0]; worst = max(worst, abs(g.cd(Et)-ex)/(1+abs(ex)))
zt = g.mu+0.1j
assert worst < 1e-7 and abs(g.I(zt)-polesum(zt, d, a)[0]) < 1e-7
print(f'CD vs pole sum, 8 energies, worst |diff|/(1 hartree+|Sigma|) = {worst:.1e}')
for lab, gg, r4, n in (('PBE', g, rt[0.], 3), ('PBEh45', gw[0.45], rt[0.45], 1)):
    for k in range(n):
        Ec = brentq(lambda x: x-gg.E0[0]-gg.cd(x), r4[2][k]+1e-7, r4[3][k]-1e-7, xtol=1e-11)
        Zc = 1/(1-(gg.cd(Ec+1e-5)-gg.cd(Ec-1e-5))/2e-5); Rm = gg.R(Ec)
        print(f'CD {lab} root {Ec*EV:.4f} eV, Z {Zc:.4f}: I {gg.I(Ec)*EV:.3f}, R(1s) {Rm[0]*EV:.3f}, R(valence) {Rm[1:].sum()*EV:.3f} eV')
        assert abs(Ec-r4[0][k]) < 1e-6 and abs(Zc-r4[1][k]) < 1e-4

# no root missed: contour integral of G against summed Z
def clear(lo, hi):
    c = np.linspace(lo, hi, 400)
    return c[np.argmax(abs(c[:, None]-E).min(1))]
lo, hi = clear(e1-145/EV, e1-125/EV), clear(e1+5/EV, e1+15/EV)
zc = 0.5*(hi-lo)*np.exp(1j*np.pi*(np.arange(2000)+0.5)/2000); wsum = 0
for ch in np.split(zc, 8):
    zf = 0.5*(hi+lo)+ch
    wsum += np.real(ch/(zf-g.E0[0]-polesum(zf, d, a))).sum()/2000
ins = (E > lo) & (E < hi)
print(f'window {lo*EV:.1f}..{hi*EV:.1f} eV: {ins.sum()} roots, sum Z {Z[ins].sum():.5f}, contour {wsum:.5f}')
assert abs(wsum-Z[ins].sum()) < 1e-4
for k in sorted(range(8), key=lambda k: -E[k]):
    print(f'  PBE root {E[k]*EV:.3f} eV, Z {Z[k]:.3f}')

# fragmentation and its cause
Z45 = rt[0.45][1]
assert Z[0] < 0.5 and (Z > 0.05).sum() >= 3
assert Z45[0] > 0.5 and Z45[1] < 0.3*Z45[0] and Z[1]/Z[0] > Z45[1]/Z45[0]
win = (d > e1-100/EV) & (d < e1); dw, aw = d[win], a[win]
share = a[win & (mi == 0)].sum()/aw.sum()
print(f'poles within 100 eV below e1s: {win.sum()}, strength share of m=1s {share:.3f}')
assert share > 0.8
for k in sorted(np.argsort(-aw)[:6], key=lambda k: -dw[k]):
    print(f'  pole {dw[k]*EV:.2f} eV (e1s - {(e1-dw[k])*EV:.2f} eV), strength {aw[k]*EV**2:.1f} eV^2')
Dl = g.E0[0]-e1+g.cd(e1)
Eh, Zh, _, _ = roots(d+Dl, a, g.E0[0], e1+Dl-150/EV, e1+Dl+20/EV)
print(f'Hedin shift {Dl*EV:.3f} eV, Sigma(e1s) {g.cd(e1)*EV:.3f} eV')
print(f'  root {Eh[0]*EV:.3f} eV = {Eh[0]*AJ:.3f} aJ, Z1 {Zh[0]:.3f}, Z2 {Zh[1]:.3f}')
assert abs(Eh[0]-e1-Dl) < 1e-6 and Zh[0] > 0.5 and Zh[1] < 0.3*Zh[0]

# Thiele Pade continuation, 50-digit arithmetic on double-precision data
def pade_err(gg, p, n, nu0, Ev):
    dd, aa, _ = gg.poles[p]
    zn = gg.mu+1j*grid(n, nu0)[0]; data = polesum(zn, dd, aa)
    z = [mp.mpc(x) for x in zn]; u = [mp.mpc(x) for x in data]; c = [u[0]]
    for q in range(1, n):
        for i in range(q, n):
            u[i] = (c[q-1]-u[i])/((z[i]-z[q-1])*u[i])
        c.append(u[q])
    def val(x):
        t = mp.mpc(1)
        for q in range(n-1, 0, -1): t = 1+c[q]*(x-z[q-1])/t
        return complex(c[0]/t)
    assert abs(val(z[n//2])-data[n//2]) < 1e-12
    ex = polesum(Ev, dd, aa)
    return max(abs(val(mp.mpf(float(x))).real-t) for x, t in zip(Ev, ex))*EV
dh, ah, _ = g.poles[1]
EH, ZH, _, _ = roots(dh, ah, g.E0[1], g.e[no-1]-15/EV, g.e[no-1]+5/EV)
print(f'PBE HOMO root {EH[0]*EV:.4f} eV, Z {ZH[0]:.3f}')
print(f'Pade |Re Sigma error| at exact roots (eV), node scales {0.5*EV:.1f} and {20*EV:.1f} eV')
for n in (16, 32, 64):
    eh = pade_err(g, 1, n, 0.5, EH[:1])
    ep = [pade_err(g, 0, n, s0, E[:3]) for s0 in (0.5, 20.)]
    e4 = [pade_err(gw[0.45], 0, n, s0, rt[0.45][0][:1]) for s0 in (0.5, 20.)]
    print(f'  N={n}: HOMO {eh:.1e}; 1s PBE(worst of 3) {ep[0]:.2f}, {ep[1]:.2f}; 1s PBEh45 {e4[0]:.2e}, {e4[1]:.2e}')
    assert eh < 0.01 and min(ep) > 0.5 and min(e4) > 10*eh

# Gauss surrogate of the core poles (Lanczos) and the error bound
mu0 = aw.sum(); cen = 0.5*(dw.max()+dw.min()); h = 0.5*(dw.max()-dw.min()); r = g.mu-dw.max()
print(f'mu0 {mu0*EV**2:.1f} eV^2, h {h*EV:.2f} eV, r {r*EV:.2f} eV, h/2r {h/(2*r):.4f}')
zi = g.mu+1j*np.concatenate(([0.], nu))
for k in (2, 4):
    Q = [np.sqrt(aw/mu0)]
    for _ in range(k-1):
        v = (dw-cen)*Q[-1]
        for _ in range(2):
            for q in Q: v = v-q*(q@v)
        Q.append(v/np.linalg.norm(v))
    Q = np.array(Q); nd, vec = np.linalg.eigh(Q@((dw-cen)[:, None]*Q.T))
    nd = nd+cen; wt = mu0*vec[0]**2
    ei = abs(polesum(zi, dw, aw)-polesum(zi, nd, wt)).max()
    bound = 4*mu0/r*(h/(2*r))**(2*k)
    er = abs(polesum(E[:3], dw, aw)-polesum(E[:3], nd, wt)).max()
    Es, Zs, _, _ = roots(np.r_[d[~win], nd], np.r_[a[~win], wt], g.E0[0], e1-150/EV, e1+20/EV)
    print(f'k={k}: imag-axis change {ei*EV:.1e} eV, bound {bound*EV:.1e} eV, real-axis change {er*EV:.2f} eV')
    print(f'  surrogate leading root {Es[0]*EV:.2f} eV, Z {Zs[0]:.3f}')
    assert ei <= bound and er*EV > 0.5
print('PASS')
```

Output:

```
H2O r(OH) = 96.0 pm, angle = 104.5 deg, cc-pVTZ: 58 orbitals, 265 transitions
quadrature: 64 points, nu0 = 40.817 eV, b = 27.211 eV
alpha=0.0: e1s -509.91, Sx -132.55, vxc -83.71, E0 -558.75, top pole -519.58 eV
  E1 -528.696 eV = -84.706 aJ, Z1 0.242; E2 -525.001 eV, Z2 0.129; roots Z>0.05: 6
alpha=0.25: e1s -522.38, Sx -132.64, vxc -96.20, E0 -558.81, top pole -534.83 eV
  E1 -533.885 eV = -85.538 aJ, Z1 0.399; E2 -535.463 eV, Z2 0.186; roots Z>0.05: 2
alpha=0.45: e1s -532.36, Sx -132.70, vxc -106.21, E0 -558.85, top pole -547.03 eV
  E1 -538.536 eV = -86.283 aJ, Z1 0.724; E2 -580.529 eV, Z2 0.036; roots Z>0.05: 1
PBE: eHOMO -6.761, eLUMO 0.238, mu -3.261, lowest Omega 7.505 eV; 1s poles 4209
W^c_1s1s(0): linear solve -40.2065 eV, finite field -40.2065 eV
CD vs pole sum, 8 energies, worst |diff|/(1 hartree+|Sigma|) = 2.0e-12
CD PBE root -528.6963 eV, Z 0.2415: I -16.096, R(1s) 45.145, R(valence) 1.009 eV
CD PBE root -525.0013 eV, Z 0.1288: I -16.760, R(1s) 49.168, R(valence) 1.345 eV
CD PBE root -555.0394 eV, Z 0.0741: I -12.852, R(1s) 15.820, R(valence) 0.747 eV
CD PBEh45 root -538.5360 eV, Z 0.7245: I -17.461, R(1s) 37.284, R(valence) 0.494 eV
window -654.9..-494.9 eV: 95 roots, sum Z 0.96551, contour 0.96551
  PBE root -525.001 eV, Z 0.129
  PBE root -528.696 eV, Z 0.242
  PBE root -538.447 eV, Z 0.035
  PBE root -555.039 eV, Z 0.074
  PBE root -565.119 eV, Z 0.045
  PBE root -566.203 eV, Z 0.053
  PBE root -577.741 eV, Z 0.063
  PBE root -580.664 eV, Z 0.056
poles within 100 eV below e1s: 62, strength share of m=1s 0.982
  pole -541.68 eV (e1s - 31.77 eV), strength 38.4 eV^2
  pole -547.81 eV (e1s - 37.89 eV), strength 84.3 eV^2
  pole -561.53 eV (e1s - 51.62 eV), strength 100.7 eV^2
  pole -572.09 eV (e1s - 62.18 eV), strength 58.6 eV^2
  pole -575.37 eV (e1s - 65.46 eV), strength 45.2 eV^2
  pole -609.38 eV (e1s - 99.47 eV), strength 81.9 eV^2
Hedin shift -28.760 eV, Sigma(e1s) 20.083 eV
  root -538.671 eV = -86.305 aJ, Z1 0.730, Z2 0.038
PBE HOMO root -11.8790 eV, Z 0.854
Pade |Re Sigma error| at exact roots (eV), node scales 13.6 and 544.2 eV
  N=16: HOMO 1.0e-03; 1s PBE(worst of 3) 22.47, 21.96; 1s PBEh45 9.75e+00, 8.85e+00
  N=32: HOMO 1.0e-07; 1s PBE(worst of 3) 20.18, 26.33; 1s PBEh45 4.51e+00, 1.36e+00
  N=64: HOMO 1.4e-08; 1s PBE(worst of 3) 22.14, 18.85; 1s PBEh45 2.91e+00, 2.13e+00
mu0 587.6 eV^2, h 44.99 eV, r 516.32 eV, h/2r 0.0436
k=2: imag-axis change 2.8e-06 eV, bound 1.6e-05 eV, real-axis change 51.79 eV
  surrogate leading root -528.46 eV, Z 0.493
k=4: imag-axis change 5.2e-12 eV, bound 5.9e-11 eV, real-axis change 55.62 eV
  surrogate leading root -526.31 eV, Z 0.351
PASS
```
